# In-Plane Lattice Constant of a Free-Standing Coherent Superlattice

**Q:** A stack of thin crystalline layers, each with its own natural lattice constant, is released from its substrate. The layers remain bonded, atom row to atom row. What decides the lattice constant they share in the plane?

**A:** Balance of forces. Let layer \(i\) have relaxed lattice constant \(a_i\) and relaxed thickness \(h_i\). "Relaxed" means the value the layer would have alone and unstressed. Coherence means that every layer has the same number of unit cells across the plane, so all layers have one in-plane lattice constant \(a\). The in-plane strain of layer \(i\) is

\[
e_i=\frac{a-a_i}{a_i},
\]

positive when the layer is stretched. I take the stack to be flat for now, and its interfaces to carry no force of their own.

Now cut the membrane with an imaginary vertical plane. The part between the cut and a free outer edge is at rest, and no other in-plane force acts on it. The total force across the cut must therefore vanish. The force in each layer need not: some layers pull while others push. Near the outer edge, shear between the layers transfers these forces, so a uniform \(a\) describes the region away from the edge.

**Q:** You need a stress for each layer. Why not Young's modulus times strain?

**A:** Because the layer is strained equally in two directions and is free in the third. Take cubic crystals with the (001) axis along the normal, \(z\). Linear elasticity gives

\[
\sigma_x=C_{11}e_x+C_{12}e_y+C_{12}e_z,\qquad
\sigma_z=C_{12}e_x+C_{12}e_y+C_{11}e_z .
\]

Set \(e_x=e_y=e\). The top and bottom faces are free, and in a flat uniform stack no normal force is passed between layers, so \(\sigma_z=0\):

\[
2C_{12}e+C_{11}e_z=0\quad\Rightarrow\quad e_z=-\frac{2C_{12}}{C_{11}}\,e .
\]

A layer compressed in the plane grows thicker. Inserting \(e_z\) in \(\sigma_x\),

\[
\sigma_x=(C_{11}+C_{12})e-\frac{2C_{12}^2}{C_{11}}e=Me,
\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}} .
\]

\(M\) is the biaxial modulus for this orientation.

**Q:** Then add the forces. But over which area does the stress act, the relaxed one or the strained one?

**A:** I use the nominal stress, which is force divided by relaxed area, and take it to be linear in \(e_i\). Consider a column one unit cell wide. In layer \(i\) its side face has relaxed area \(a_ih_i\), so the force on it is

\[
F_i=(a_ih_i)\,M_i\,\frac{a-a_i}{a_i}=M_ih_i\,(a-a_i).
\]

The factor \(a_i\) cancels. Each layer acts as a spring of natural length \(a_i\) and stiffness \(M_ih_i\), and coherence gives all the springs the same length. Zero total force reads

\[
\sum_iM_ih_i(a-a_i)=0
\quad\Rightarrow\quad
a\sum_iM_ih_i=\sum_iM_ih_ia_i ,
\]

and hence

\[
a=\frac{\sum_iM_ih_ia_i}{\sum_iM_ih_i}\equiv\bar a .
\]

The weights are thickness times biaxial modulus. I write them as \(w_i=M_ih_i/S\), with \(S=\sum_iM_ih_i\). Repeating the period multiplies numerator and denominator by the same number, so one period suffices.

**Q:** A force balance could be an unstable one. Does the energy agree?

**A:** The energy per relaxed volume is half of stress times strain, summed over directions. The \(z\) term vanishes because \(\sigma_z=0\), and the two in-plane terms give \(\tfrac12(Me^2+Me^2)=Me^2\). The column has relaxed volume \(a_i^2h_i\) in layer \(i\), so

\[
W=\sum_ia_i^2h_iM_i\left(\frac{a-a_i}{a_i}\right)^2=\sum_iM_ih_i(a-a_i)^2 .
\]

Its derivative is

\[
\frac{dW}{da}=2\sum_iM_ih_i(a-a_i)=2\sum_iF_i .
\]

The 2 appears because \(a\) stretches the column in two directions. The second derivative is \(2S\), positive for positive moduli, so the balance is a minimum.

**Q:** Show me a case with numbers.

**A:** Take 2 nm of CdTe alternating with 3 nm of Cd\(_{0.5}\)Zn\(_{0.5}\)Te. The inputs are rough typical values, and those of the alloy are interpolated linearly between CdTe and ZnTe. For CdTe, \(a_1=0.648\) nm, \(C_{11}=54\) GPa and \(C_{12}=37\) GPa. For the alloy, \(a_2=0.629\) nm, \(C_{11}=62.5\) GPa and \(C_{12}=39\) GPa. The moduli are

\[
M_1=54+37-\frac{2(37)^2}{54}=40.30\ \text{GPa},\qquad
M_2=62.5+39-\frac{2(39)^2}{62.5}=52.83\ \text{GPa}.
\]

Since 1 GPa nm is 1 N/m, the stiffnesses \(M_ih_i\) are 80.59 and 158.48 N/m, and the weights are 0.337 and 0.663. Therefore

\[
\bar a=0.3371(0.648)+0.6629(0.629)=0.6354\ \text{nm}=6.354\ \text{Å}.
\]

The CdTe is compressed by 1.94% and the alloy is stretched by 1.02%. The forces per cell column are

\[
F_1=80.59(0.6354-0.648)=-1.015\ \text{nN},\qquad F_2=+1.015\ \text{nN},
\]

where the value of \(F_1\) uses the unrounded \(\bar a\). The nominal stresses, \(-0.78\) and \(+0.54\) GPa, are unequal mainly because the thicknesses differ. It is the forces that balance.

A numerical minimization of the full elastic energy, with \(a\) and both normal strains left free, also gives 0.63540 nm. With a third layer added, 1.5 nm of ZnTe (\(a=0.610\) nm, \(C_{11}=71\) GPa, \(C_{12}=41\) GPa), the minimum is at 0.62807 nm, again in agreement with the weighted mean.

**Q:** You chose nominal stress. Had you multiplied \(M_ie_i\) by \(h_i\) alone, the factor \(a_i\) would not have cancelled. Is the formula an artefact of that choice?

**A:** The choice matters at second order in the misfit, and the formula claims first order. The other choice gives

\[
\sum_iM_ih_i\left(\frac{a}{a_i}-1\right)=0
\quad\Rightarrow\quad
a_H=\frac{1}{\sum_iw_i/a_i},
\]

a harmonic mean. For two layers \(a_H=a_1a_2/(w_1a_2+w_2a_1)\), so

\[
\bar a-a_H=\frac{(w_1a_1+w_2a_2)(w_1a_2+w_2a_1)-a_1a_2}{w_1a_2+w_2a_1}.
\]

The numerator expands to \((w_1^2+w_2^2-1)a_1a_2+w_1w_2(a_1^2+a_2^2)\). Because \(w_1+w_2=1\), we have \(w_1^2+w_2^2-1=-2w_1w_2\), and

\[
\bar a-a_H=\frac{w_1w_2(a_1-a_2)^2}{w_1a_2+w_2a_1}.
\]

In the example this is 0.00013 nm. Using strained thicknesses in the weights is harmless to the same order: the weights change by an amount of first order, which multiplies differences \(a_i-\bar a\) that are themselves of first order.

**Q:** Real bonds are not linear springs either. They are stiffer in compression.

**A:** Give the nominal stress a quadratic term, \(M_i(e_i+\beta_ie_i^2)\), with \(\beta_i\) negative for such bonds. The force becomes \(F_i=M_ih_i(a-a_i)(1+\beta_ie_i)\). Set the sum to zero, divide by \(S\), and use \(a-a_i=a_ie_i\) in the quadratic term:

\[
a-\bar a=-\sum_iw_i\beta_ia_ie_i^2 .
\]

This too is second order. With negative \(\beta_i\) the shift is towards larger \(a\), because the compressed layer pushes harder, and the stretched layer pulls less, than the linear law says.

To size it, I replace both layers by close-packed model crystals with nearest-neighbour Morse bonds, matched to the lattice constants and moduli above. The chosen bond steepness, 4 in units of the inverse bond length, gives a bulk modulus whose pressure derivative is 5.0. In this model the bonds leaving the plane keep their relaxed length, since the free normal spacing adjusts to them. The in-plane bonds then carry the stress. With \(x=4e\), the Morse force is proportional to

\[
\mathrm e^{-x}-\mathrm e^{-2x}=x-\tfrac32x^2+\dots=4\left(e-6e^2+\dots\right),
\]

so \(\beta=-6\). The estimate is

\[
6\left[0.3371(0.648)(0.01944)^2+0.6629(0.629)(0.01018)^2\right]
\approx0.00075\ \text{nm}.
\]

The full solution of the model gives 0.00078 nm. The result depends on the steepness: bonds with a pressure derivative of 7 would give 0.0012 nm. These crystals do not have the bonding of CdTe, so this is a size, not a correction to apply.

**Q:** If second-order terms are dropped, is the modulus in the weight worth keeping? I could average by thickness alone.

**A:** It depends on whether the moduli differ when the misfit is small. For two layers with \(H=h_1+h_2\), the CdTe weight differs from its thickness fraction by

\[
\frac{M_1h_1}{S}-\frac{h_1}{H}
=\frac{h_1\left[M_1(h_1+h_2)-M_1h_1-M_2h_2\right]}{SH}
=\frac{h_1h_2(M_1-M_2)}{SH}.
\]

The second weight changes by the opposite amount, so the weighted mean differs from the thickness mean \(a_t\) by

\[
\bar a-a_t=\frac{h_1h_2(M_1-M_2)(a_1-a_2)}{SH}.
\]

Equal moduli give the thickness mean. At a fixed modulus contrast the difference is first order in misfit, and the modulus must be kept.

The Morse crystals test this. Hold the ratio of bond stiffnesses at 3, with equal thicknesses and the stiffer layer's lattice constant set to 1. At 1% misfit the true \(a\) minus the weighted mean is \(1.13\times10^{-4}\), while the true \(a\) minus the thickness mean is \(-2.41\times10^{-3}\). At 0.5% misfit these become \(2.8\times10^{-5}\) and \(-1.23\times10^{-3}\). Halving the misfit divides the first error by four and the second by about two.

**Q:** And in your CdTe example?

**A:** There the modulus matters less. The thickness mean is 0.6366 nm, so the correction is \(-0.0012\) nm, not much larger than the anharmonic estimate of 0.0008 nm and opposite in sign. The reason is that both layers belong to one alloy family. At small Zn fraction, \(M_1-M_2\) and \(a_1-a_2\) are both proportional to that fraction, so their product is second order. With the thicknesses held at 2 and 3 nm, doubling the fraction from 0.01 to 0.02 multiplies the correction by 3.98. In such a family, the modulus weight is a refinement of the same order as terms the linear theory omits.

**Q:** What if one layer is very thick, like a substrate?

**A:** If \(M_sh_s\) is much larger than the sum over the other layers, \(w_s\) tends to 1 and \(a\) tends to \(a_s\). This is the usual picture of a film adopting its substrate's lattice constant, provided that it stays coherent and flat.

**Q:** You have assumed flatness all along. A free bilayer with one side pushing and the other pulling must curl.

**A:** Yes. Zero force does not imply zero moment. Let the in-plane lattice constant vary with height as \(\bar a[1+q_0+\kappa(z-z_c)]\), where \(\kappa\) is the curvature and \(z_c\) is the modulus-weighted centre, defined by \(\int M(z-z_c)\,dz=0\). Layer \(i\) is unstressed where the relative change equals \(t_i=a_i/\bar a-1\). To leading order the stress is \(M_i[q_0+\kappa(z-z_c)-t_i]\).

In the force integral the \(\kappa\) term vanishes by the choice of \(z_c\), and \(\sum_iM_ih_it_i=0\) by the definition of \(\bar a\). Hence \(q_0=0\): the plane at \(z_c\) keeps the flat value. Zero moment then gives

\[
\kappa\int M(z-z_c)^2dz=\int M\,t\,(z-z_c)\,dz .
\]

Take \(N\) periods of two layers, each of length \(P=h_1+h_2\). Within a period the forces \(M_ih_it_i\) are equal and opposite and act at layer centres \(P/2\) apart. Each period thus contributes a moment of size \(m=M_1h_1|t_1|P/2\), wherever it sits. On the left, let \(D\) be the integral for one period about its own centre:

\[
D=\frac{M_1h_1^3+M_2h_2^3}{12}+\frac{M_1h_1M_2h_2}{S}\,\frac{P^2}{4}.
\]

Shifting each period to its place adds \(S\) times its squared distance from \(z_c\). These squares sum to \(P^2(N^3-N)/12\), so

\[
|\kappa|=\frac{Nm}{ND+SP^2(N^3-N)/12}\;\longrightarrow\;\frac{12m}{SP^2N^2}
\quad\text{for large }N .
\]

This calculation gives the sheet equal curvature in both in-plane directions, like a shallow dome. For 20 periods, 100 nm in all, the radius of curvature is 50 µm. A dome of width \(L\) and radius \(R\) needs extra in-plane strains that scale as \((L/R)^2\), while the bending strains scale as thickness\(/R\). The relevant width scale is therefore \(\sqrt{\text{thickness}\times R}\), about 2 µm here, and the dome is a good description at least up to it. The scaling omits a numerical factor: an energy estimate for a free disc with uniform curvatures keeps the curvature within about 2% of the dome value at a diameter of 4 µm, and places the onset of rolling between 8 and 10 µm. A much wider sheet tends to roll about one axis instead. For rolling about a cube axis, the same linear theory gives a smaller radius, about 36 µm. In the dome, the lattice constant at the faces differs from \(\bar a\) by up to 0.0006 nm. Going from 40 to 80 periods divides the curvature by 4.00. Splitting one CdTe layer into halves placed at the two ends makes the stack mirror symmetric. The moment integrand is then odd about the centre, and the bending vanishes without a change in \(\bar a\).

**Q:** Would the layers stay coherent at these strains?

**A:** An estimate compares the force that the strained layer exerts on a dislocation with the dislocation's line tension. For a 60-degree dislocation with Burgers vector length \(b=a_i/\sqrt2\), isotropic dislocation theory, which I take over here without derivation, gives the critical thickness for a dislocation line at one interface of the layer (needing a line at both interfaces would raise it)

\[
h_c=\frac{b(1-\nu/4)}{4\pi(1+\nu)|e_i|}\left[\ln\frac{h_c}{b}+1\right],
\qquad \nu=\frac{C_{12}}{C_{11}+C_{12}} .
\]

The results are 3.7 nm for the CdTe and 9.1 nm for the alloy, above the chosen 2 and 3 nm. The formula implicitly uses the shear modulus \((C_{11}-C_{12})/2\), the softest one in these anisotropic crystals, so it underestimates the line tension. With the anisotropic line tension and rough values \(C_{44}\approx20\) and 25.5 GPa, the same balance gives about 7 and 15 nm. For layers this thin it is a guide, not a guarantee. If dislocations do form, the layers no longer share one \(a\), and the derivation loses its first premise.

**Q:** How would the number fare in an actual CdTe-based structure?

**A:** The assumption most at risk is that the stack is free. Held coherently on a thick CdTe substrate it would take \(a=0.648\) nm, a shift of 0.013 nm, about ten times the modulus correction. The alloy would then carry the whole 3.0% misfit. At that strain the isotropic formula above gives about 1.9 nm and the anisotropic line tension about 3.4 nm, so a single 3 nm alloy layer is borderline. In the stack, though, the CdTe layers are now unstrained and nothing offsets the alloy, so the forces of all alloy layers add on a dislocation at the substrate interface. For 20 periods the sum is about eight times the line tension, and coherence would be doubtful. A misfit of 3.0% is also already large for a first-order theory.

For a released stack, smaller effects remain. Warming by 100 K, with rough expansion coefficients of \(5\times10^{-6}\) and \(6.5\times10^{-6}\) per kelvin and fixed moduli, adds 0.0004 nm. If each interface carries a tension \(\tau\), the two in a period add \(2\tau\) to the force per width, and \(S(a-\bar a)/a+2\tau=0\) gives \(a-\bar a\approx-2\tau\bar a/S\). An assumed 0.1 N/m yields \(-0.0005\) nm. An assumed 1 N/m on each outer surface, shared among 20 periods, yields \(-0.0003\) nm.

Each of these shifts is roughly a quarter to a half of the modulus correction in size, and the anharmonic estimate is about two thirds of it. The model therefore supports \(a\approx0.635\) nm with an uncertainty of order 0.001 nm, before any error in the rough inputs. Those errors are of similar size: shifting \(C_{11}\) and \(C_{12}\) by 1 GPa, in opposite senses within each layer and between the layers, moves the modulus correction between \(-0.0005\) and \(-0.0019\) nm. The model does not securely separate the weighted mean from the thickness mean for this pair of materials. The numerical output lists the individual contributions.

## Numbers as computed

```
Rough material inputs; alloy interpolated linearly
Zn fraction in alloy: 0.50
ZnTe: a = 0.610 nm, C11 = 71.0 GPa, C12 = 41.0 GPa
CdTe: a = 0.648 nm, h = 2.0 nm
CdTe: C11 = 54.0 GPa, C12 = 37.0 GPa
CdTe: biaxial modulus M = 40.30 GPa
CdTe: M h = 80.59 N/m, weight = 0.3371
CdTe: in-plane strain = -1.944 %
CdTe: normal strain = 2.664 %
CdTe: nominal stress = -0.7832 GPa
CdTe: force per cell column = -1.0151 nN
CdTe: critical thickness estimate = 3.7 nm
alloy: a = 0.629 nm, h = 3.0 nm
alloy: C11 = 62.5 GPa, C12 = 39.0 GPa
alloy: biaxial modulus M = 52.83 GPa
alloy: M h = 158.48 N/m, weight = 0.6629
alloy: in-plane strain = 1.018 %
alloy: normal strain = -1.271 %
alloy: nominal stress = 0.5379 GPa
alloy: force per cell column = 1.0151 nN
alloy: critical thickness estimate = 9.1 nm
Misfit relative to alloy: 3.02 %
Sum of M h: 239.08 N/m
Modulus-weighted a: 0.63540 nm = 6.3540 angstrom
Full energy minimum a: 0.63540 nm
Thickness-only mean: 0.63660 nm
Modulus correction: -0.00120 nm
Arithmetic minus harmonic mean: 0.000126 nm
Three-layer test a: 0.62807 nm
Morse test: relaxed a of first layer = 1, equal thicknesses
misfit 4.0 %, M ratio 3.120: errors weighted 1.820e-03, thickness -8.471e-03
misfit 2.0 %, M ratio 3.060: errors weighted 4.527e-04, thickness -4.621e-03
misfit 1.0 %, M ratio 3.030: errors weighted 1.128e-04, thickness -2.406e-03
misfit 0.5 %, M ratio 3.015: errors weighted 2.817e-05, thickness -1.227e-03
Alloy correction ratio on doubling Zn fraction: 3.981
Morse steepness: 4.0 (dimensionless)
Morse bulk-modulus pressure derivative: 5.00
Anharmonic shift estimate: 0.00078 nm
Periods: 20, total thickness: 100 nm
Free bending radius: 49.9 micrometre
Largest bending shift at a face: 0.00064 nm
Curvature ratio, 40 to 80 periods: 4.000
Expansion: CdTe 5.0e-06, alloy 6.5e-06 1/K
Shift on heating by 100 K: 0.00038 nm
Assumed interface stress: 0.1 N/m each
Interface-stress shift: -0.00053 nm
Assumed outer surface stress: 1.0 N/m each
Outer-surface shift: -0.00027 nm
```
